# Diamagnetic Rise of a Fang-Howard Subband in an In-Plane Magnetic Field, part 2

An electron of charge $-e$ ($e>0$) is confined by $V(z)$ at depth $z>0$ below an impenetrable interface at $z=0$. It has effective masses $m_z$ along $z$ and $m_x$ along $x$. A field $B$ along $y$ raises the minimum over $k$ of the lowest subband. Formulas are in SI units. With wave number $k$ along $x$ and $\mathbf A=(Bz,0,0)$,

$$H_k=\frac{p_z^2}{2m_z}+V(z)+\frac{(\hbar k+eBz)^2}{2m_x}.$$

Without field the lowest energy of motion along $z$ is $E_0$ and the envelope is $\psi$; $\langle\cdot\rangle$ averages over $\psi$, $\bar z=\langle z\rangle$ and $\mathrm{Var}(z)=\langle z^2\rangle-\bar z^2$. Also $C=e^2B^2/2m_x$ and $\ell=\sqrt{\hbar/eB}$. The Fang-Howard function is

$$\psi(z)=\sqrt{\frac{b^3}{2}}\;z\,e^{-bz/2},\qquad \langle z^n\rangle=\frac{(n+2)!}{2\,b^n}.$$

The first derivation, perturbation theory at fixed $V(z)$, gave

$$E_{\min}(B)=E_0+C\,\mathrm{Var}(z)+O(B^4),$$

a rise $D=C\,\mathrm{Var}(z)$, equal to $3C/b^2$ for the Fang-Howard function. With $q=k+eB\bar z/\hbar$ measured from the minimum, its linear term is $\frac{\hbar q\,eB}{m_x}(z-\bar z)$. In second order this term changes the kinetic energy along $x$ to $\frac{\hbar^2q^2}{2m_x}(1-\delta)$, with $\delta$ of order $B^2$: a heavier mass.

For an inversion layer with $N_s$ electrons and $N_d$ depletion charges per area and silicon permittivity $\varepsilon$, $b$ minimises the total energy per electron, without the kinetic energy along the layer, in the Hartree approximation (average charge only):

$$E_{\rm tot}(b)=\frac{\hbar^2b^2}{8m_z}+\frac{3e^2N_d}{\varepsilon b}+\frac{33}{32}\frac{e^2N_s}{\varepsilon b}
=\frac{\hbar^2b^2}{8m_z}+\frac{3e^2N^*}{\varepsilon b},\qquad N^*=N_d+\frac{11}{32}N_s .$$

$$b^3=\frac{12\,m_ze^2N^*}{\varepsilon\hbar^2}.$$

The example is (100) silicon under SiO₂: $m_z=0.916$ and $m_x=0.19$ free-electron masses, relative permittivity 11.7, $N_s=10^{12}$ cm⁻², $N_d=2\times10^{11}$ cm⁻², $B=10$ T. These give $N^*=5.44\times10^{11}$ cm⁻², $b=1.067$ nm⁻¹, $\ell=8.11$ nm and $D=0.122$ meV.

### The slope of the energy with field

Let $E(k,B)$ be the lowest eigenvalue of $H_k$ and $\chi$ its normalised eigenfunction in the field. When a parameter of $H_k$ changes, the energy $\langle\chi|H_k|\chi\rangle$ changes through $H_k$ and through $\chi$. The second contribution is $E$ times the change of $\langle\chi|\chi\rangle$, which is zero because the norm stays 1. So the derivative of the energy is the average of the derivative of $H_k$ (the Hellmann-Feynman theorem). With $\langle\cdot\rangle_B$ for averages over $\chi$,

$$\frac{\partial E}{\partial k}=\frac{\hbar}{m_x}\langle\hbar k+eBz\rangle_B,\qquad
\frac{\partial E}{\partial B}=\frac{e}{m_x}\langle z(\hbar k+eBz)\rangle_B .$$

At the minimum $k=k_0(B)$ the first derivative vanishes. This means that the mean velocity along $x$ is zero, and it fixes $\hbar k_0=-eB\langle z\rangle_B$. As $B$ changes, $k_0$ changes too, but this does not affect the slope of the minimum energy, since it enters multiplied by $\partial E/\partial k=0$. Therefore

$$\frac{dE_{\min}}{dB}=\frac{e}{m_x}\left(eB\langle z^2\rangle_B-eB\langle z\rangle_B^2\right)=\frac{e^2B}{m_x}\,\mathrm{Var}_B(z).$$

No assumption of a weak field has been made. Since a variance is positive, the orbital energy of the minimum rises with $B$ at every field at which the minimum exists, for fixed $V(z)$.

The equation has a direct physical reading. At the minimum the local velocity along $x$ is $eB(z-\langle z\rangle_B)/m_x$. Electrons deeper than the mean position move one way and those nearer the interface move the other way. There is no net current, but there is a circulation in the $xz$ plane. Its magnetic moment, $-dE_{\min}/dB$, is opposed to the field. The energy is diamagnetic, and it needs a layer of finite thickness in which the two flows can be separated.

At the minimum, $H_k$ contains the field only through $C(z-\langle z\rangle_B)^2$, which is of order $B^2$. The variance in the field therefore differs from its zero-field value by a term of order $B^2$. Integration from zero gives

$$E_{\min}(B)-E_0=\int_0^B\frac{e^2B'}{m_x}\left[\mathrm{Var}(z)+O(B'^2)\right]dB'=\frac{e^2B^2}{2m_x}\mathrm{Var}(z)+O(B^4),$$

the same result as before.

### The variance from a generating function

For any distribution the second derivative of $\ln\langle e^{-sz}\rangle$ at $s=0$ is the variance. The first derivative is $-\langle ze^{-sz}\rangle/\langle e^{-sz}\rangle$, and differentiating this once more at $s=0$ gives $\langle z^2\rangle-\langle z\rangle^2$. For the Fang-Howard density,

$$\langle e^{-sz}\rangle=\frac{b^3}{2}\int_0^\infty z^2e^{-(b+s)z}dz=\frac{b^3}{(b+s)^3}.$$

The logarithm is $3\ln b-3\ln(b+s)$, its first derivative is $-3/(b+s)$ and its second is $3/(b+s)^2$. At $s=0$ the variance is $3/b^2$. Together with the integrated slope this again gives $D=3e^2B^2/(2m_xb^2)$.

### How weak the field must be

The size of the $B^4$ term can be found when the Fang-Howard function is a true eigenfunction. Two differentiations give $\psi''=(b^2/4-b/z)\psi$. Hence $\psi$ satisfies the Schrödinger equation with

$$V(z)=-\frac{\hbar^2b}{2m_zz},\qquad E_0=-\frac{\hbar^2b^2}{8m_z},$$

and since it has no zero inside $z>0$ it is the ground state.

Write the state in the field as $(1+f)\psi$ to first order in $C$. The perturbation is $W=C(u-3)^2/b^2$ with $u=bz$, and its average is $3C/b^2$. The first-order equation is $(H_0-E_0)f\psi=-(W-\langle W\rangle)\psi$, where $H_0$ is the Hamiltonian of the motion along $z$ without field. The part of the left side in which $f$ is not differentiated cancels, because $\psi$ is an eigenfunction. With $\psi'/\psi=1/u-1/2$ (derivatives now with respect to $u$) there remains

$$f''+\left(\frac2u-1\right)f'=\kappa\left[(u-3)^2-3\right],\qquad \kappa=\frac{2m_zC}{\hbar^2b^4}=\frac{m_z}{m_x}\frac{1}{(b\ell)^4}.$$

The solution is $f=\kappa(u^2-u^3/3)$, up to a constant that drops out below. Indeed $f'=\kappa(2u-u^2)$ and $f''=\kappa(2-2u)$, so the left side is $\kappa(2-2u+4-2u-2u+u^2)=\kappa(u^2-6u+6)$, which equals the right side. The change of the variance, in units of $1/b^2$, is

$$2\left\langle f\left[(u-3)^2-3\right]\right\rangle=2\kappa\left\langle-\frac{u^5}{3}+3u^4-8u^3+6u^2\right\rangle .$$

With $\langle u^n\rangle=(n+2)!/2$ the average is $-840+1080-480+72=-168$. The variance becomes $(3/b^2)(1-112\kappa)$: the field squeezes the layer. Since $\kappa$ grows as $B^2$, integrating the slope halves the correction,

$$E_{\min}(B)-E_0=D\,(1-56\kappa+\dots).$$

In the example $b\ell=1.067\times8.113=8.66$ at 10 T, so $\kappa=(0.916/0.19)/8.66^4=8.6\times10^{-4}$ and $56\kappa=4.8\%$. Direct diagonalisation in this potential, with a search for the minimum over $k$, gives a rise of 0.117 meV, which is 4.0% below $D$. At 1 T the predicted shortfall is $4.8\times10^{-4}$ of $D$. The grid calculation gives $4.7\times10^{-4}$, with a grid error of about $0.1\times10^{-4}$; the converged value is $4.8\times10^{-4}$. From 1 T to 2 T the shortfall grows by a factor 4.03 on the grid and 3.97 when converged, close to the factor 4 of a $B^4$ term in the energy.

### When the charge of the layer readjusts

Both derivations hold $V(z)$ fixed. In an inversion layer part of $V$ comes from the electrons themselves, and squeezing the layer changes it. The Fang-Howard model gives the effect at constant $N_s$ and $N_d$, with one envelope for all electrons.

Add $3C/b^2$ to $E_{\rm tot}(b)$. Since $E_{\rm tot}$ is stationary in $b$ without field, the small shift $\delta b$ changes it in second order, and in this common-envelope model the total energy per electron rises by $D$, with corrections of order $B^4$. The shift itself follows from $E_{\rm tot}''\,\delta b=6C/b^3$. Here

$$E_{\rm tot}''=\frac{\hbar^2}{4m_z}+\frac{6e^2N^*}{\varepsilon b^3}=\frac{\hbar^2}{4m_z}+\frac{\hbar^2}{2m_z}=\frac{3\hbar^2}{4m_z},\qquad \delta b=\frac{8m_zC}{\hbar^2b^3}.$$

The subband level, measured from the band edge at the interface, contains the full repulsion from the other electrons. It is therefore $E_{\rm tot}+(33/32)e^2N_s/(\varepsilon b)$, and the last term is not stationary. Its change is

$$-\frac{33}{32}\frac{e^2N_s}{\varepsilon b^2}\,\delta b=-\frac{33}{32}\cdot\frac{8}{12}\,\frac{N_s}{N^*}\frac{C}{b^2}=-\frac{11}{48}\frac{N_s}{N^*}D,$$

where $e^2/\varepsilon=\hbar^2b^3/(12m_zN^*)$ and $C/b^2=D/3$ were used. The level thus rises by

$$D\left(1-\frac{11}{48}\frac{N_s}{N^*}\right).$$

In the example the factor is 0.58 and the rise 0.071 meV. Direct minimisation over $b$ at 2 T also gives 0.58 for the level, and 1.00 for the total energy. A numerical Hartree solution at 2 T, with a common envelope of free shape, gives 0.67 for the ratio of the two rises. The reduction is therefore not produced by the trial function, though its size depends on it.

The common envelope is a real limitation here. Electrons with $q\ne0$ have envelopes distorted by the linear term of the first derivation. To first order the distortions for $q$ and $-q$ cancel in the total charge, but to second order they do not, and this changes the charge at order $B^2$ as well. If each electron in the numerical Hartree layer has the envelope that belongs to its own $q$, then at 2 T the level rises by about 0.86 of the fixed-potential value instead of 0.67, and the total energy per electron by about 0.70 of it instead of 1.00. The formula above thus shows the mechanism, but it overestimates the reduction of the level in a filled layer.

### What each derivation assumes

Both need a fixed potential, an isolated lowest subband and no coupling between $p_x$ and $p_z$. Neither needs the Fang-Howard function until the variance is evaluated.

The first derivation assumes that the field terms are small compared with the subband spacings. In return it describes the band away from its minimum, including the heavier mass. The second assumes that the minimum exists and varies smoothly with $B$. It gives the sign of the effect at any field and traces the $B^4$ term to the squeezing of the layer. Its final formula holds only at the minimum over $k$, and beyond leading order it requires the variance in the field.

### The silicon layer and its real counterpart

The chosen densities are rough values for a lightly doped silicon surface, here with $3\times10^{15}$ acceptors per cm³; scaled bulk transistors are doped far more heavily. The field of 10 T and the temperature of 1.5 K belong to laboratory measurements, not to circuit operation. In a fixed potential, the largest of the changes computed here comes from the shape of the envelope; the readjustment of the charge, treated above, lowers the rise of the level by a similar amount in the common-envelope model, and by less when each electron has its own envelope. In the numerical Hartree solution the variance is 1.69 nm², so the Fang-Howard value of 2.64 nm² is 56% too large relative to it, and $D$ falls from 0.122 to 0.078 meV. The total energies differ much less, 35.5 against 34.6 meV per electron, since an energy at its minimum is insensitive to small errors of the envelope while a variance is not. The image charge in the oxide repels the electrons and, within the Fang-Howard model, raises the variance to 3.28 nm². Exchange in the local-density approximation alone lowers it to 2.43 nm², and both together give 3.03 nm². The net rise belongs to the trial function. With an envelope of free shape the image raises the variance from 1.69 to about 1.9 nm², exchange lowers it to about 1.4 nm², and both together give about 1.5 nm², below the Hartree value, so that $D$ is about 0.07 meV. Correlation, valley splitting and disorder are not included.

Other energies are comparable with $D$ or larger. The Zeeman energy shifts the two spin directions by $\pm0.58$ meV for a $g$ factor of 2, so $D$ is the rise of their average. The thermal energy at 1.5 K is 0.13 meV. The next subband lies 18 meV up in the Hartree potential, as does the lowest subband of the other valleys, and the Fermi energy is 6.3 meV, so one subband is occupied. Image charge and local exchange together widen these two gaps to about 21 and 20 meV. At room temperature the thermal energy, about 26 meV, exceeds this gap and the single-subband picture fails.

The heavier mass also matters for electrons away from the minimum. In the Hartree potential $\delta=1.5\%$ at 10 T to order $B^2$, which lowers the energy at the Fermi edge along $x$, averaged over the two directions, by about $0.015\times6.3=0.095$ meV. This slightly exceeds the rise of 0.078 meV in the same potential; the full dispersion at 10 T gives 0.092 and 0.077 meV for the two. The comparison holds for a fixed wave number along $x$ only. The mass along $y$ is unchanged, so the density of states grows by the fraction $\delta/2$, and at constant $N_s$ and fixed potential the Fermi level still rises, by $0.078-0.015\times6.3/2=0.031$ meV. A measurement that probes electrons at the Fermi energy therefore does not see $D$ alone. The remaining values are in the numerical output.

## Computed results

```
m_z: 0.916 m0
m_x: 0.19 m0
permittivity of Si (relative): 11.7
permittivity of SiO2 (relative): 3.9
N_s: 1e+12 cm^-2
N_d: 2e+11 cm^-2
acceptor density: 3e+15 cm^-3
B: 10 T
T: 1.5 K
N*: 5.437e+11 cm^-2
b: 1.067 nm^-1
mean position 3/b: 2.813 nm
variance 3/b^2: 2.637 nm^2
rms spread: 1.624 nm
magnetic length: 8.113 nm
e^2 B^2/(2 m_x): 0.04628 meV/nm^2
diamagnetic rise D: 0.1221 meV
D in joule: 1.956e-23 J
shift of minimum -eB<z>/hbar: -0.04274 nm^-1
exact-FH potential: k of minimum, 10 T: -0.04199 nm^-1
exact-FH potential: rise at 10 T: 0.1171 meV
relative shortfall at 1 T: 4.711e-04
relative shortfall at 2 T: 1.900e-03
relative shortfall at 10 T: 4.044e-02
shortfall ratio 2 T / 1 T: 4.034
FH total energy per electron: 35.48 meV
Hartree total energy per electron: 34.57 meV
FH subband level: 50.44 meV
Hartree subband level: 49.45 meV
Hartree mean position: 2.641 nm
Hartree variance: 1.688 nm^2
D with Hartree variance: 0.07811 meV
level rise / D, readjusted, formula: 0.5785
level rise / D, readjusted, FH direct 2 T: 0.5786
total-energy rise / D, FH direct 2 T: 0.99986
level rise / total rise, Hartree 2 T: 0.6744
readjusted level rise, formula, 10 T: 0.07063 meV
relative mass change 2 T, sum: 6.028e-04
relative mass change 2 T, dispersion: 6.016e-04
relative mass change 10 T, sum: 0.01507
Fermi energy: 6.3 meV
lowering at Fermi edge along x, 10 T: 0.09493 meV
gap to next subband: 18.08 meV
gap to lowest subband of other valleys: 18.05 meV
kT: 0.1293 meV
Zeeman shift of each spin (+/-), g = 2: 0.5788 meV
variance with image potential: 3.28 nm^2
variance with local exchange: 2.43 nm^2
variance with both: 3.032 nm^2
depletion width: 666.7 nm
depletion curvature / linear term: 0.002813
oxide barrier (rough): 3.1 eV
oxide mass (rough): 0.5 m0
probability in oxide: 3.48e-04
oxide field: 0.557 MV/cm
```
